# Franz Two-Band Tunnelling Decay and the Midgap Error of One-Band Models: a numerical check

```python
"""
Result under test: the decay constant kappa of an electron in an insulator's gap,
    1/kappa^2 = A_c/x + A_v/y            (Franz two-band relation)
x = E_c - E, y = E - E_v, A_c = hbar^2/(2 m_c), A_v = hbar^2/(2 m_v),
and the claim that the one-band value sqrt(x/A_c) is always larger.
Underlying Hamiltonian: H(k) = [[E_c + a k^2, P k], [P k, E_v - b k^2]],
p = P^2/E_g, A_c = a + p, A_v = b + p.  The relation is exact for a*b = 0.
Units: eV, nm; masses in free-electron masses.  Energy zero at E_v.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvals
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import splu

A0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_0), eV nm^2
gap, m_c, m_v = 5.8, 0.20, 0.40                   # rough hafnia-like inputs
distance, field_MV_cm, film, temperature = 2.0, 1.0, 8.0, 358.0
relaxation = 1.0                                  # rough trap relaxation, eV
A_c, A_v = A0 / m_c, A0 / m_v
slope = field_MV_cm * 0.1                         # eV per nm
kT = sc.k * temperature / sc.e
mid = gap / 2


def franz(x, Ac=A_c, Av=A_v, Eg=gap):
    return 1 / np.sqrt(Ac / x + Av / (Eg - x))


def one_band(x, Ac=A_c):
    return np.sqrt(x / Ac)


def slowest_decay(x, a, b, p):
    """Smallest kappa with k = i kappa, from the quadratic eigenproblem in k."""
    P = np.sqrt(p * gap)
    M0 = np.diag([x, x - gap])
    M1 = np.array([[0, P], [P, 0]])
    M2 = np.diag([a, -b])
    I, Z = np.eye(2), np.zeros((2, 2))
    left = np.block([[Z, I], [-M0, -M1]])
    right = np.block([[I, Z], [Z, M2]])
    al, be = eigvals(left, right, homogeneous_eigvals=True)
    keep = np.abs(al) < 1e3 * np.abs(be)          # drop infinite roots
    k = al[keep] / be[keep]
    k = k[(np.abs(k.real) < 1e-5) & (k.imag > 1e-6)]
    return k.imag.min()


def green_exponent(x0, tilt, length):
    """-ln of the normalized Green's function between z = 0 and z = length.
    Conduction amplitude on grid points, valence amplitude halfway between."""
    h, n = 0.02, 1001
    z = (np.arange(n) - n // 2) * h
    a, P = A_c - A_v, np.sqrt(A_v * gap)          # remote term b = 0
    D = diags([-np.ones(n), np.ones(n - 1)], [0, 1]) / h
    cond = diags(x0 - tilt * z) + a * (D.T @ D)   # E_c(z) - E and kinetic term
    val = diags(x0 - gap - tilt * (z + h / 2))    # E_v(z) - E
    solver = splu(bmat([[cond, -P * D.T], [-P * D, val]]).tocsc())
    i, j = n // 2, n // 2 + int(round(length / h))
    rhs = np.zeros((2 * n, 2))
    rhs[i, 0] = rhs[j, 1] = 1
    G = solver.solve(rhs)
    return -np.log(abs(G[j, 0]) / np.sqrt(abs(G[i, 0] * G[j, 1])))


# Band-edge masses from diagonalization of H(k), both remote terms present
a, b, p = 1.5 * A0, 0.7 * A0, 2.0 * A0
k = 0.01
P = np.sqrt(p * gap)
bands = np.linalg.eigvalsh([[gap + a * k**2, P * k], [P * k, -b * k**2]])
assert abs((bands[1] - gap) / k**2 / (a + p) - 1) < 1e-4
assert abs(-bands[0] / k**2 / (b + p) - 1) < 1e-4

# Franz relation against the eigenproblem and the real-space Green's function
lattice_error = 0.0
for x in (0.6, 1.5, mid, 4.4, 5.2):
    assert abs(slowest_decay(x, A_c - A_v, 0, A_v) / franz(x) - 1) < 1e-6
    lattice = green_exponent(x, 0.0, distance) / distance
    lattice_error = max(lattice_error, abs(lattice / franz(x) - 1))
assert lattice_error < 1e-3                       # grid error is (kappa h)^2/24

# Inequality for random Hamiltonians with both remote terms
rng = np.random.default_rng(4)
for _ in range(300):
    a, b = rng.uniform(0.01, 3, 2) * A0
    p, x = rng.uniform(0.2, 6) * A0, rng.uniform(0.05, 0.95) * gap
    true = slowest_decay(x, a, b, p)
    limit = min(np.sqrt(x / (a + p)), np.sqrt((gap - x) / (b + p)))
    assert true < limit

# Fixed masses, different division between coupling and remote terms
def fixed_mass_decay(b):
    return slowest_decay(mid, A_c - A_v + b, b, A_v - b)

k_free, k_half, k_none = [fixed_mass_decay(b) for b in (-A0, A_v / 2, A_v)]
assert abs(k_none / one_band(mid) - 1) < 1e-6     # uncoupled bands
assert k_free < franz(mid) < k_half < k_none

# Position and height of the largest decay constant
peak = minimize_scalar(lambda x: -slowest_decay(x, A_c - A_v, 0, A_v),
                       bounds=(0.5, 5.3), method="bounded",
                       options={"xatol": 1e-7})
root_sum = np.sqrt(A_c) + np.sqrt(A_v)
x_peak, k_peak = gap * np.sqrt(A_c) / root_sum, np.sqrt(gap) / root_sum
assert abs(peak.x - x_peak) < 1e-3 and abs(-peak.fun / k_peak - 1) < 1e-6

# Apparent one-band mass at midgap, taken from the eigenproblem
m_app = A0 * slowest_decay(mid, A_c - A_v, 0, A_v)**2 / mid
assert abs(m_app - m_c * m_v / (m_c + m_v)) < 1e-6

# Kronig-Penney crystal: period 1, hbar^2/2m = 1, cos(k) = f(E)
strength = 1.5
def f(E):
    q = np.sqrt(E)
    return np.cos(q) + strength * np.sin(q) / q

kp_v = np.pi**2
kp_c = brentq(lambda E: f(E) + 1, (np.pi + 0.01)**2, 4 * np.pi**2)
def edge_A(E, d=1e-4):
    return 1 / (2 * abs((f(E + d) - f(E - d)) / (2 * d)))

kp_gap, kp_Ac, kp_Av = kp_c - kp_v, edge_A(kp_c), edge_A(kp_v)
kp_exact = np.arccosh(-f((kp_c + kp_v) / 2))
kp_franz = franz(kp_gap / 2, kp_Ac, kp_Av, kp_gap)
kp_one = one_band(kp_gap / 2, kp_Ac)
assert abs(kp_franz / kp_exact - 1) < 0.02
assert kp_one / kp_exact > 1.2

# Tunnelling exponents, flat and tilted
S_two, S_one = 2 * distance * franz(mid), 2 * distance * one_band(mid)
T_two, T_one = np.exp(-S_two), np.exp(-S_one)
def tilted(kappa, s):
    return 2 * quad(lambda z: kappa(mid - s * z), 0, distance)[0]

for s in (slope, 2 * slope):                     # real-space check of the integral
    assert abs(2 * green_exponent(mid, s, distance) - tilted(franz, s)) < 6e-3
S_two_tilt, S_one_tilt = tilted(franz, slope), tilted(one_band, slope)

# Remaining neglected effects
S_light = 2 * distance * franz(mid, A0 / (0.75 * m_c))
S_heavy = 2 * distance * franz(mid, A0 / (1.25 * m_c))
lift = np.linspace(0, mid - 1e-6, 2000)
total = 2 * distance * franz(mid - lift) + lift / kT
assert np.argmin(total) == 0                      # thermal lift never pays
drop = slope * distance
cross = brentq(lambda u: relaxation * u**2
               - (relaxation * (u - 1)**2 - drop), -1, 2)
hop_barrier = relaxation * cross**2
zener_length = gap / slope
assert zener_length > film

print(f"gap (rough input): {gap:.2f} eV")
print(f"m_c, m_v (rough inputs): {m_c:.2f}, {m_v:.2f} m0")
print(f"hbar^2/(2 m0): {A0:.5f} eV nm^2")
print(f"A_c, A_v: {A_c:.4f}, {A_v:.4f} eV nm^2")
print(f"trap distance: {distance:.1f} nm; field: {field_MV_cm:.1f} MV/cm")
print(f"film thickness: {film:.1f} nm; temperature: {temperature:.0f} K")
print("depth x below E_c (eV), Franz kappa (1/nm), one-band (1/nm), ratio:")
for x in (0.3, 1.0, 2.0, mid, 4.0, 5.0):
    print(f"  {x:.2f}  {franz(x):.3f}  {one_band(x):.3f}"
          f"  {one_band(x) / franz(x):.3f}")
print(f"largest Franz kappa: {k_peak:.3f} 1/nm at x = {x_peak:.3f} eV")
print(f"apparent one-band mass at midgap: {m_app:.4f} m0")
print(f"largest relative lattice deviation: {lattice_error:.1e}")
print(f"midgap exponent 2 kappa d, Franz: {S_two:.2f}")
print(f"midgap exponent 2 kappa d, one-band: {S_one:.2f}")
print(f"exp(-2 kappa d), Franz: {T_two:.2e}")
print(f"exp(-2 kappa d), one-band: {T_one:.2e}")
print(f"ratio of exponentials, Franz / one-band (no prefactors): {T_two / T_one:.1f}")
print("Kronig-Penney midgap kappa times period (dimensionless):")
print(f"  crystal {kp_exact:.4f}, Franz {kp_franz:.4f}, one-band {kp_one:.4f}")
print(f"  one-band / crystal: {kp_one / kp_exact:.3f}")
print("Neglected effects:")
print(f"energy drop between traps: {drop:.2f} eV")
print(f"tilted exponent, Franz: {S_two_tilt:.2f}; one-band: {S_one_tilt:.2f}")
print(f"tilted ratio of exponentials, at initial trap level: {np.exp(S_one_tilt - S_two_tilt):.1f}")
print(f"Franz exponent, m_c -25%: {S_light:.2f}; +25%: {S_heavy:.2f}")
print("midgap kappa at fixed masses (1/nm), by valence remote term b:")
print(f"  b = -hbar^2/(2 m0): {k_free:.3f}")
print(f"  b = 0 (Franz exact): {franz(mid):.3f}")
print(f"  b = A_v/2 (half the coupling p): {k_half:.3f}")
print(f"  b = A_v (no coupling): {k_none:.3f}")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"thermal exponent to reach E_c: {mid / kT:.1f}")
print(f"trap relaxation energy (rough input): {relaxation:.2f} eV")
print(f"hop barrier from relaxation: {hop_barrier:.3f} eV")
print(f"thermal factor of that barrier: {np.exp(-hop_barrier / kT):.2e}")
print(f"length for band-to-band tunnelling: {zener_length:.1f} nm")
print("done: every assertion held")
```

It prints:

```
gap (rough input): 5.80 eV
m_c, m_v (rough inputs): 0.20, 0.40 m0
hbar^2/(2 m0): 0.03810 eV nm^2
A_c, A_v: 0.1905, 0.0952 eV nm^2
trap distance: 2.0 nm; field: 1.0 MV/cm
film thickness: 8.0 nm; temperature: 358 K
depth x below E_c (eV), Franz kappa (1/nm), one-band (1/nm), ratio:
  0.30  1.238  1.255  1.014
  1.00  2.180  2.291  1.051
  2.00  2.883  3.240  1.124
  2.90  3.186  3.902  1.225
  4.00  3.154  4.582  1.453
  5.00  2.522  5.123  2.031
largest Franz kappa: 3.232 1/nm at x = 3.398 eV
apparent one-band mass at midgap: 0.1333 m0
largest relative lattice deviation: 1.7e-04
midgap exponent 2 kappa d, Franz: 12.74
midgap exponent 2 kappa d, one-band: 15.61
exp(-2 kappa d), Franz: 2.92e-06
exp(-2 kappa d), one-band: 1.67e-07
ratio of exponentials, Franz / one-band (no prefactors): 17.5
Kronig-Penney midgap kappa times period (dimensionless):
  crystal 0.4129, Franz 0.4138, one-band 0.5504
  one-band / crystal: 1.333
Neglected effects:
energy drop between traps: 0.20 eV
tilted exponent, Franz: 12.66; one-band: 15.33
tilted ratio of exponentials, at initial trap level: 14.5
Franz exponent, m_c -25%: 11.53; +25%: 13.69
midgap kappa at fixed masses (1/nm), by valence remote term b:
  b = -hbar^2/(2 m0): 3.145
  b = 0 (Franz exact): 3.186
  b = A_v/2 (half the coupling p): 3.343
  b = A_v (no coupling): 3.902
thermal energy kT: 0.03085 eV
thermal exponent to reach E_c: 94.0
trap relaxation energy (rough input): 1.00 eV
hop barrier from relaxation: 0.160 eV
thermal factor of that barrier: 5.59e-03
length for band-to-band tunnelling: 58.0 nm
done: every assertion held
```
